# Trap cross sections from trapped charge by regularized nonnegative least squares: verification in Python

```python
"""Recovery of oxide-trap capture cross sections from trapped charge.

Result under test: n(F) = sum_j w_j [1 - exp(-sigma_j F)], w_j >= 0, is inverted
by minimizing chi2(w) + lambda^2 |L w|^2 with w >= 0. Two well-separated species
are recovered; close species merge, although their response can still be
statistically different from that of one species.
F: injected electrons per cm2; sigma: capture cross section in cm2;
w: trap density at each grid node, in units of 1e11 per cm2;
L: second difference on a grid uniform in ln(sigma); s: noise of n.
For noise-free data of two equal species, with total density N and a small log
separation D, the chi2 of the best one-species fit is close to [N D^2 |P f''| / (8 s)]^2, where
f(u) = 1 - exp(-exp(u)) and P removes the directions f and f'.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar, nnls

rng = np.random.default_rng(7)
UNIT = 1e11                              # trap density unit, 1/cm2
q = const.e
permittivity = 3.9 * const.epsilon_0 / 100      # F/cm
thickness = 50e-7                        # cm
centroid = thickness / 2                 # cm from the gate
voltage_noise = 3e-3                     # V
oxide_field = 2e6                        # V/cm
current = 1e-6                           # A/cm2
temperature = 300.0                      # K
noise = permittivity * voltage_noise / (q * centroid) / UNIT
fluence = np.logspace(13, 17, 60)
log_step = np.log(fluence[1] / fluence[0])
sigma_grid = np.logspace(-17, -13, 81)
log_sigma = np.log(sigma_grid)
true_sigma = np.array([1.2e-16, 3e-15])  # slow, fast
true_density = np.array([2.0, 3.0])
total_density = true_density.sum()
ALLOWED_EXCESS = 4.0
FLOOR = -2.0                             # log10 of the smallest lambda


def response(sigmas, densities):
    return -np.expm1(-np.outer(fluence, sigmas)) @ np.asarray(densities)


kernel = -np.expm1(-np.outer(fluence, sigma_grid)) / noise
size = sigma_grid.size
second_difference = (np.diag(-2 * np.ones(size)) + np.diag(np.ones(size - 1), 1)
                     + np.diag(np.ones(size - 1), -1))
data_hessian = kernel.T @ kernel
smooth_hessian = second_difference.T @ second_difference


def nonnegative_minimum(hessian, linear, start):
    """Active-set minimum of x.H.x/2 - c.x subject to x >= 0."""
    x = start.copy()
    free = x > 0
    barred = np.zeros(x.size, dtype=bool)
    tolerance = 1e-10 * np.abs(linear).max()
    newest = None
    for _ in range(5000):
        moved = False
        while free.any():
            index = np.flatnonzero(free)
            trial = np.linalg.solve(hessian[np.ix_(index, index)], linear[index])
            if trial.min() > 0:
                x[index] = trial
                break
            old = x[index]
            down = trial <= 0
            ratios = old[down] / (old[down] - trial[down] + 1e-300)
            step = ratios.min()
            moved = moved or step > 0
            x[index] = np.maximum(old + step * (trial - old), 0)
            leaving = index[down][ratios <= step]
            x[leaving] = 0
            free[leaving] = False
        # A node rejected without any movement is a rounding tie: skip it once.
        if newest is not None and not free[newest] and not moved:
            barred[newest] = True
        else:
            barred[:] = False
        slope = linear - hessian @ x
        slope[free | barred] = -np.inf
        newest = int(np.argmax(slope))
        if slope[newest] <= tolerance:
            return x
        free[newest] = True
    raise RuntimeError("active-set iteration did not finish")


def solve_at(log_lambda, data, start):
    hessian = data_hessian + 10 ** (2 * log_lambda) * smooth_hessian
    weights = nonnegative_minimum(hessian, kernel.T @ (data / noise), start)
    return weights, np.sum((kernel @ weights - data / noise) ** 2)


def recover(data):
    """Smoothest nonnegative solution within the allowed chi2 excess."""
    weights, chi_min = solve_at(FLOOR, data, np.zeros(size))
    low, high = FLOOR, 2.5
    for _ in range(10):
        middle = (low + high) / 2
        weights, chi = solve_at(middle, data, weights)
        if chi > chi_min + ALLOWED_EXCESS:
            high = middle
        else:
            low = middle
    return weights, middle, chi, chi_min


def clumps(weights):
    """Split at the deepest valid valley; give density, mean sigma, log width."""
    best = None
    for k in range(1, size - 1):
        left, right = weights[:k], weights[k + 1:]
        lower_peak = min(left.max(), right.max())
        share = min(left.sum(), right.sum()) / weights.sum()
        if weights[k] < 0.5 * lower_peak and share >= 0.15:
            if best is None or weights[k] < weights[best]:
                best = k
    parts = [slice(0, size)] if best is None else [slice(0, best), slice(best, size)]
    result = []
    for part in parts:
        w, y = weights[part], log_sigma[part]
        mean = w @ y / w.sum()
        result.append((w.sum(), np.exp(mean), np.sqrt(w @ (y - mean) ** 2 / w.sum())))
    return result


def rate_equation(sigmas, densities, exponent=0.0, emission=0.0):
    """Integrate capture; sigma varies as field^(-exponent); emission in cm2."""
    sigmas, densities = np.asarray(sigmas), np.asarray(densities)
    scale = 1e13

    def rate(_, filled):
        field = oxide_field + q * filled.sum() * UNIT / permittivity
        local_sigma = sigmas * (field / oxide_field) ** (-exponent)
        return scale * (local_sigma * (densities - filled) - emission * filled)

    points = fluence / scale
    run = solve_ivp(rate, (0, points[-1]), np.zeros(sigmas.size), method="LSODA",
                    t_eval=points, rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y.sum(axis=0)


# Capture law, and apparent parameters when emission competes with capture.
clean = response(true_sigma, true_density)
kernel_error = np.abs(rate_equation(true_sigma, true_density) - clean).max()
assert kernel_error < 1e-5
eta = 0.3 * true_sigma[0]
with_emission = rate_equation(true_sigma[:1], true_density[:1], emission=eta)
apparent = response([true_sigma[0] + eta],
                    [true_density[0] * true_sigma[0] / (true_sigma[0] + eta)])
assert np.abs(with_emission - apparent).max() < 1e-5

# Voltage of charge spread uniformly through the oxide, by integrating the field.
depth_edges = np.linspace(0, thickness, 2001)
depth_mid = (depth_edges[1:] + depth_edges[:-1]) / 2
charge_below = q * total_density * UNIT * (1 - depth_mid / thickness)
shift_integral = np.sum(charge_below) * (depth_edges[1]) / permittivity
full_shift = q * total_density * UNIT * centroid / permittivity
assert abs(shift_integral / full_shift - 1) < 1e-6

# Fourier attenuation of the logarithmic capture kernel.
for omega in (1.0, 3.0):
    parts = [quad(lambda u: np.exp(u - np.exp(u)) * wave(omega * u), -32, 4,
                  limit=300, epsabs=1e-11)[0] for wave in (np.cos, np.sin)]
    power = parts[0] ** 2 + parts[1] ** 2
    assert abs(power / (np.pi * omega / np.sinh(np.pi * omega)) - 1) < 1e-5
noise_amplitude = noise * log_step * np.sqrt(fluence.size)
cutoff = brentq(lambda w: total_density * np.sqrt(np.pi / (w * np.sinh(np.pi * w)))
                - noise_amplitude, 0.1, 10)
noise_draws = rng.normal(0, noise, (4000, fluence.size))
noise_transform = log_step * noise_draws @ np.exp(-1j * cutoff * np.log(fluence))
measured_amplitude = np.sqrt(np.mean(np.abs(noise_transform) ** 2))
assert abs(measured_amplitude / noise_amplitude - 1) < 0.06
singular = np.linalg.svd(kernel, compute_uv=False)
usable = int(np.sum(singular * np.linalg.norm(true_density) > 1))

# Detection law against direct best fits by one species.
center = 6e-16
t = center * fluence
basis = np.column_stack([-np.expm1(-t), t * np.exp(-t)])
curvature = t * (1 - t) * np.exp(-t)
remainder = curvature - basis @ np.linalg.lstsq(basis, curvature, rcond=None)[0]
curvature_norm = np.linalg.norm(remainder)
detect_log = np.sqrt(8 * 3 * noise / (total_density * curvature_norm))


def pair_data(ratio):
    sigmas = center * np.array([ratio ** -0.5, ratio ** 0.5])
    return response(sigmas, [total_density / 2] * 2)


def one_species_misfit(data):
    def misfit(log_s):
        shape = -np.expm1(-np.exp(log_s) * fluence)
        amplitude = shape @ data / (shape @ shape)
        return np.sum(((data - amplitude * shape) / noise) ** 2)
    middle = np.log(center)
    return minimize_scalar(misfit, bounds=(middle - 1, middle + 1),
                           method="bounded", options={"xatol": 1e-8}).fun


misfit_one = one_species_misfit(pair_data(np.exp(detect_log)))
misfit_two = one_species_misfit(pair_data(np.exp(2 * detect_log)))
assert abs(misfit_one / 9 - 1) < 0.05
assert abs(misfit_two / 144 - 1) < 0.12

# Repeated recovery of the two reference species.
records, excess_truth = [], []
for draw in range(16):
    data = clean + rng.normal(0, noise, fluence.size)
    weights, log_lambda, chi, chi_min = recover(data)
    assert abs(chi - chi_min - ALLOWED_EXCESS) < 0.3
    found = clumps(weights)
    assert len(found) == 2
    records.append(found)
    excess_truth.append(np.sum(((data - clean) / noise) ** 2) - chi_min)
    if draw == 0:
        first = (data, weights, log_lambda, chi, chi_min)
records = np.array(records)
mean_record, spread = records.mean(axis=0), records.std(axis=0, ddof=1)
assert np.all(np.abs(mean_record[:, 0] / true_density - 1) < 0.10)
assert np.all(np.abs(mean_record[:, 1] / true_sigma - 1) < 0.20)
assert 1 < np.mean(excess_truth) < 10

# Optimality, an independent solver, monotonic misfit, and loss of positivity.
data, weights, log_lambda, chi, chi_min = first
lam = 10 ** log_lambda
hessian = data_hessian + lam ** 2 * smooth_hessian
linear = kernel.T @ (data / noise)
gradient = hessian @ weights - linear
gradient_scale = np.abs(linear).max()
assert weights.min() >= 0 and gradient.min() > -1e-8 * gradient_scale
assert abs(weights @ gradient) < 1e-7 * gradient_scale
stacked = np.vstack([kernel, lam * second_difference])
target = np.concatenate([data / noise, np.zeros(size)])
library_weights = nnls(stacked, target, maxiter=10000)[0]
solver_difference = np.abs(library_weights - weights).max()
assert solver_difference < 1e-4
misfits = [solve_at(v, data, np.zeros(size))[1] for v in (-1, 0, 1, 2)]
assert np.all(np.diff(misfits) > -1e-5)
unconstrained = np.linalg.solve(hessian, linear)
assert unconstrained.min() < 0

# Resolution scan, with one species as the control for false splitting.
ratios = [1.0, 1.5, 2.5, 4.0, 6.0, 10.0, 25.0]
trials = 16
split_counts = []
for ratio in ratios:
    pair = pair_data(ratio)
    split_counts.append(sum(
        len(clumps(recover(pair + rng.normal(0, noise, fluence.size))[0])) == 2
        for _ in range(trials)))
assert split_counts[0] <= 0.15 * trials
assert split_counts[1] <= 0.25 * trials
assert split_counts[-1] >= 0.9 * trials

# Effects left out of the capture model, applied to noise-free data.
# With trap generation, the slow clump also contains a separate peak of created
# traps near the low edge of the grid, so its totals are not those of the slow
# species alone. The thermal depth leaves out field lowering of the barrier, and
# the tunnelling depth leaves out traps close to an electrode.
field_exponent = 2.0
generation_yield = 1e-7
baseline = clumps(recover(clean)[0])
feedback_data = rate_equation(true_sigma, true_density, exponent=field_exponent)
feedback = clumps(recover(feedback_data)[0])
generated = generation_yield * fluence / UNIT
generation = clumps(recover(clean + generated)[0])
assert len(baseline) == 2
field_change = q * total_density * UNIT / permittivity
attempt_rate = 1e13
mass = 0.5 * const.m_e
allowed_rate = 0.01 * true_sigma[0] * current / q
log_rate = np.log(attempt_rate / allowed_rate)
thermal_depth = const.k * temperature / q * log_rate
field_si = (oxide_field + field_change) * 100
tunnel_joule = (3 * const.hbar * q * field_si * log_rate
                / (4 * np.sqrt(2 * mass))) ** (2 / 3)
barrier_width = tunnel_joule / (q * field_si)
action = quad(lambda z: 2 * barrier_width * np.sqrt(
    2 * mass * tunnel_joule * max(1 - z, 0)) / const.hbar, 0, 1)[0]
assert abs(action / log_rate - 1) < 1e-6
captured_fraction = true_sigma @ true_density * UNIT

print(f"Oxide thickness {thickness*1e7:.0f} nm, centroid {centroid*1e7:.0f} nm")
print(f"Oxide field {oxide_field/1e6:.1f} MV/cm, temperature {temperature:.0f} K")
print(f"Current density {current*1e6:.1f} uA/cm2")
print(f"Fluence {fluence[0]:.1e} to {fluence[-1]:.1e} cm^-2, {fluence.size} points")
print(f"Largest injected charge {q*fluence[-1]*1e6:.0f} uC/cm2")
print(f"Injection time {q*fluence[-1]/current:.0f} s")
print(f"Sigma grid {sigma_grid[0]:.1e} to {sigma_grid[-1]:.1e} cm2, {size} nodes")
print(f"Voltage noise {voltage_noise*1e3:.1f} mV; density noise {noise*UNIT:.3e} cm^-2")
print(f"Full voltage shift {full_shift:.4f} V")
print(f"Largest kernel error against rate equation {kernel_error*UNIT:.1e} cm^-2")
print(f"Singular directions above noise {usable} of {len(singular)}")
print(f"Fourier cutoff {cutoff:.3f} per unit ln(sigma)")
print(f"Rough splitting ratio from cutoff {np.exp(np.pi/cutoff):.2f}")
print(f"Projected curvature norm {curvature_norm:.4f}")
print(f"Detection separation D* {detect_log:.4f}, ratio {np.exp(detect_log):.3f}")
print(f"One-species misfit at D* {misfit_one:.3f} (law 9), at 2D* {misfit_two:.2f} (law 144)")
print(f"First draw: lambda {lam:.3f} (weights in 1e11 cm^-2)")
print(f"First draw: minimum chi2 {chi_min:.2f}, chosen chi2 {chi:.2f}")
print("First draw: chi2 at lambda 0.1, 1, 10, 100: "
      + ", ".join(f"{v:.2f}" for v in misfits))
print(f"Mean chi2 excess of truth over {len(records)} draws {np.mean(excess_truth):.2f}")
print(f"Difference from library solver {solver_difference*UNIT:.1e} cm^-2")
print(f"Without positivity: lowest/highest weight {unconstrained.min()/unconstrained.max():.3f}")
for i, name in enumerate(("Slow", "Fast")):
    print(f"{name} true: N {true_density[i]*UNIT:.2e} cm^-2, sigma {true_sigma[i]:.2e} cm2")
    print(f"{name} found: N {mean_record[i,0]*UNIT:.3e} +- {spread[i,0]*UNIT:.1e} cm^-2")
    print(f"{name} found: sigma {mean_record[i,1]:.3e} +- {spread[i,1]:.1e} cm2")
    print(f"{name} found: mean rms width in ln(sigma) {mean_record[i,2]:.3f}")
print(f"Scan: total density {total_density*UNIT:.1e} cm^-2, central sigma {center:.1e} cm2")
for ratio, count in zip(ratios, split_counts):
    print(f"Sigma ratio {ratio:.1f}: split in {count} of {trials} draws")
print(f"Field change by trapped charge, upper size {field_change/1e6:.3f} MV/cm")
print(f"Assumed sigma-field exponent {-field_exponent:.1f}; generation yield {generation_yield:.1e}")
for name, found in (("Baseline", baseline), ("Field feedback", feedback),
                    ("Trap generation", generation)):
    print(f"{name}, noise-free slow clump: N {found[0][0]*UNIT:.3e} cm^-2, "
          f"sigma {found[0][1]:.3e} cm2")
print(f"Generated density at last fluence {generated[-1]*UNIT:.2e} cm^-2")
print(f"Generation yield equal to noise at last fluence {noise*UNIT/fluence[-1]:.2e}")
print(f"Assumed attempt rate {attempt_rate:.1e} s^-1, tunnel mass {mass/const.m_e:.2f} m_e")
print(f"Depth for 1% thermal emission effect {thermal_depth:.3f} eV")
print(f"Depth for 1% tunnelling effect {tunnel_joule/q:.3f} eV")
print(f"Density factor if centroid is 20 nm {centroid/20e-7:.3f}")
print(f"Largest fraction of injected flux captured {captured_fraction:.2e}")
print("finished without a failed check")
```

Printed output:

```
Oxide thickness 50 nm, centroid 25 nm
Oxide field 2.0 MV/cm, temperature 300 K
Current density 1.0 uA/cm2
Fluence 1.0e+13 to 1.0e+17 cm^-2, 60 points
Largest injected charge 16022 uC/cm2
Injection time 16022 s
Sigma grid 1.0e-17 to 1.0e-13 cm2, 81 nodes
Voltage noise 3.0 mV; density noise 2.586e+09 cm^-2
Full voltage shift 0.5800 V
Largest kernel error against rate equation 4.1e+03 cm^-2
Singular directions above noise 14 of 60
Fourier cutoff 3.424 per unit ln(sigma)
Rough splitting ratio from cutoff 2.50
Projected curvature norm 0.8183
Detection separation D* 0.3895, ratio 1.476
One-species misfit at D* 8.867 (law 9), at 2D* 135.75 (law 144)
First draw: lambda 4.289 (weights in 1e11 cm^-2)
First draw: minimum chi2 71.54, chosen chi2 75.55
First draw: chi2 at lambda 0.1, 1, 10, 100: 71.59, 72.92, 79.17, 119.61
Mean chi2 excess of truth over 16 draws 6.80
Difference from library solver 9.8e-02 cm^-2
Without positivity: lowest/highest weight -0.309
Slow true: N 2.00e+11 cm^-2, sigma 1.20e-16 cm2
Slow found: N 2.010e+11 +- 2.2e+09 cm^-2
Slow found: sigma 1.163e-16 +- 2.0e-18 cm2
Slow found: mean rms width in ln(sigma) 0.256
Fast true: N 3.00e+11 cm^-2, sigma 3.00e-15 cm2
Fast found: N 3.010e+11 +- 1.5e+09 cm^-2
Fast found: sigma 2.979e-15 +- 3.1e-17 cm2
Fast found: mean rms width in ln(sigma) 0.215
Scan: total density 5.0e+11 cm^-2, central sigma 6.0e-16 cm2
Sigma ratio 1.0: split in 0 of 16 draws
Sigma ratio 1.5: split in 0 of 16 draws
Sigma ratio 2.5: split in 0 of 16 draws
Sigma ratio 4.0: split in 11 of 16 draws
Sigma ratio 6.0: split in 16 of 16 draws
Sigma ratio 10.0: split in 16 of 16 draws
Sigma ratio 25.0: split in 16 of 16 draws
Field change by trapped charge, upper size 0.232 MV/cm
Assumed sigma-field exponent -2.0; generation yield 1.0e-07
Baseline, noise-free slow clump: N 1.996e+11 cm^-2, sigma 1.185e-16 cm2
Field feedback, noise-free slow clump: N 1.987e+11 cm^-2, sigma 9.984e-17 cm2
Trap generation, noise-free slow clump: N 2.097e+11 cm^-2, sigma 1.054e-16 cm2
Generated density at last fluence 1.00e+10 cm^-2
Generation yield equal to noise at last fluence 2.59e-08
Assumed attempt rate 1.0e+13 s^-1, tunnel mass 0.50 m_e
Depth for 1% thermal emission effect 1.079 eV
Depth for 1% tunnelling effect 1.549 eV
Density factor if centroid is 20 nm 1.250
Largest fraction of injected flux captured 9.24e-04
finished without a failed check
```
